# Equibiaxial Moduli of (100) and (111) Copper Films at Equal Strain: test program

```python
"""Equibiaxial moduli of cubic films with (100) and (111) texture.

Result under test: in-plane stress = M * in-plane strain, with
    M(mu) = 6 mu K3 / (K3 + 4 mu),  K3 = C11 + 2 C12,
    mu = C' = (C11 - C12)/2 for (100), and mu = C44 for (111).
The free surface carries no traction. C11, C12, C44 are cubic elastic
constants in GPa. The independent road rotates the full stiffness tensor
and solves the free-surface conditions for all out-of-plane strains.
"""
from itertools import product
import numpy as np

N100 = np.array([1.0, 0.0, 0.0])
N110 = np.array([1.0, 1.0, 0.0])
N111 = np.array([1.0, 1.0, 1.0])


def cubic_tensor(constants):
    c11, c12, c44 = constants
    tensor = np.zeros((3, 3, 3, 3))
    for i in range(3):
        for j in range(3):
            if i == j:
                tensor[i, i, i, i] = c11
            else:
                tensor[i, i, j, j] = c12
                tensor[i, j, i, j] = c44
                tensor[i, j, j, i] = c44
    return tensor


def film_axes(normal, spin=0.0):
    """Rows: two in-plane unit vectors and the film normal."""
    n = np.asarray(normal, float) / np.linalg.norm(normal)
    helper = np.eye(3)[np.argmin(np.abs(n))]
    a = np.cross(helper, n)
    a /= np.linalg.norm(a)
    b = np.cross(n, a)
    return np.array([np.cos(spin) * a + np.sin(spin) * b,
                     -np.sin(spin) * a + np.cos(spin) * b, n])


def film_tensor(constants, normal, spin=0.0):
    r = film_axes(normal, spin)
    return np.einsum('ia,jb,kc,ld,abcd->ijkl', r, r, r, r,
                     cubic_tensor(constants), optimize=True)


def apply_stiffness(tensor, strain):
    return np.einsum('ijkl,kl->ij', tensor, strain)


def film_response(constants, normal, spin=0.0):
    """Strain and stress tensors for unit equibiaxial in-plane strain."""
    tensor = film_tensor(constants, normal, spin)
    imposed = np.diag([1.0, 1.0, 0.0])
    free = np.zeros((3, 3, 3))
    free[0, 2, 2] = 1.0
    free[1, 0, 2] = free[1, 2, 0] = 1.0
    free[2, 1, 2] = free[2, 2, 1] = 1.0
    matrix = np.column_stack([apply_stiffness(tensor, f)[:, 2] for f in free])
    amounts = np.linalg.solve(matrix, -apply_stiffness(tensor, imposed)[:, 2])
    strain = imposed + np.einsum('a,aij->ij', amounts, free)
    return strain, apply_stiffness(tensor, strain)


def mean_modulus(constants, normal):
    stress = film_response(constants, normal)[1]
    return 0.5 * (stress[0, 0] + stress[1, 1])


def modulus_formula(k3, mu):
    return 6.0 * mu * k3 / (k3 + 4.0 * mu)


def thickness_formula(k3, mu):
    return -(2.0 * k3 - 4.0 * mu) / (k3 + 4.0 * mu)


def check_crystal(constants, spin):
    """Compare both textures with the tensor solution; return R and A."""
    c11, c12, c44 = constants
    k3, cp = c11 + 2 * c12, (c11 - c12) / 2
    moduli = []
    for normal, mu in ((N100, cp), (N111, c44)):
        strain, stress = film_response(constants, normal, spin)
        m = modulus_formula(k3, mu)
        assert np.allclose(stress, np.diag([m, m, 0]), rtol=1e-9, atol=1e-8)
        expected = np.diag([1, 1, thickness_formula(k3, mu)])
        assert np.allclose(strain, expected, rtol=1e-9, atol=1e-9)
        moduli.append(stress[0, 0])
    ratio, anisotropy = moduli[1] / moduli[0], c44 / cp
    closed = anisotropy * (k3 + 4 * cp) / (k3 + 4 * c44)
    assert abs(ratio / closed - 1) < 1e-9
    return ratio, anisotropy


# Rough room-temperature elastic constants of copper, GPa
copper = np.array([168.0, 121.0, 75.0])
C11, C12, C44 = copper
K3, CP = C11 + 2 * C12, (C11 - C12) / 2
R, A = check_crystal(copper, 0.37)
strain100, stress100 = film_response(copper, N100)
strain111, stress111 = film_response(copper, N111)
M100, M111 = stress100[0, 0], stress111[0, 0]
assert abs(M100 - (C11 + C12 - 2 * C12**2 / C11)) < 1e-8

# Random stable crystals: both signs of anisotropy, and the isotropic case
rng = np.random.default_rng(4)
seen_soft = seen_stiff = 0
for _ in range(60):
    k3, cp, c44 = rng.uniform([100, 10, 10], [600, 120, 120])
    trial = ((k3 + 4 * cp) / 3, (k3 - 2 * cp) / 3, c44)
    ratio, anisotropy = check_crystal(trial, rng.uniform(0, 2 * np.pi))
    assert min(1, anisotropy) < ratio < max(1, anisotropy)
    seen_stiff += anisotropy > 1
    seen_soft += anisotropy < 1
assert seen_soft > 5 and seen_stiff > 5
isotropic_ratio, _ = check_crystal((C11, C12, CP), 0.2)
assert abs(isotropic_ratio - 1) < 1e-9

# Extremes over orientation, and the unequal stresses of a (110) film
samples = np.array([mean_modulus(copper, v) for v in rng.normal(size=(400, 3))])
assert M100 - 1e-8 <= samples.min() and samples.max() <= M111 + 1e-8
principal110 = np.linalg.eigvalsh(film_response(copper, N110)[1][:2, :2])
assert principal110[1] - principal110[0] > 1.0

# Worked film: stresses in MPa
film_strain = 5.0e-4
thickness_nm = 1000.0
mismatch_per_K = 14e-6        # rough copper-silicon expansion mismatch
s100, s111 = 1e3 * M100 * film_strain, 1e3 * M111 * film_strain
surface_step = abs(strain111[2, 2] - strain100[2, 2]) * film_strain * thickness_nm

# Uncertainty: every constant shifted by plus or minus 1 GPa
corner_ratios = []
corner100 = []
corner111 = []
for shift in product((-1.0, 1.0), repeat=3):
    low, high = (mean_modulus(copper + shift, n) for n in (N100, N111))
    corner100.append(low)
    corner111.append(high)
    corner_ratios.append(high / low)


# Texture imperfection: normals on a cone around the ideal direction
def cone_modulus(normal, angle, count):
    a, b, n = film_axes(normal)
    values = []
    for phi in 2 * np.pi * np.arange(count) / count:
        tilted = np.cos(angle) * n
        tilted = tilted + np.sin(angle) * (np.cos(phi) * a + np.sin(phi) * b)
        values.append(mean_modulus(copper, tilted))
    return np.mean(values)


tilt_deg = 5.0
tilt = np.deg2rad(tilt_deg)
T100, T111 = (cone_modulus(n, tilt, 24) for n in (N100, N111))
F100, F111 = (cone_modulus(n, tilt, 48) for n in (N100, N111))
mesh_shift = max(abs(F100 - T100), abs(F111 - T111))
assert mesh_shift < 1e-5 and F100 > M100 and F111 < M111

# Warmer film, with rough temperature slopes in GPa/K
slopes = np.array([-0.035, -0.015, -0.026])
warming = 100.0
H100, H111 = (mean_modulus(copper + slopes * warming, n) for n in (N100, N111))

# Rough nonlinear elasticity: relative modulus change per unit strain
nonlinear_coefficient = 10.0
nonlinear_change = nonlinear_coefficient * film_strain

# Equal volumes of both textures forced to share one thickness strain
tensors = [film_tensor(copper, n) for n in (N100, N111)]
in_plane = np.diag([1.0, 1.0, 0.0])
out_plane = np.diag([0.0, 0.0, 1.0])
load = sum(apply_stiffness(t, in_plane)[2, 2] for t in tensors)
resistance = sum(apply_stiffness(t, out_plane)[2, 2] for t in tensors)
shared_ez = -load / resistance
shared = [apply_stiffness(t, in_plane + shared_ez * out_plane) for t in tensors]
shared_ratio = shared[1][0, 0] / shared[0][0, 0]
mu_mean = (CP + C44) / 2
assert abs(shared_ratio - (2 * mu_mean + C44) / (2 * mu_mean + CP)) < 1e-9
assert 1 < shared_ratio < R


# Largest resolved shear per unit equibiaxial stress on {111}<110> slip
def schmid_factor(normal):
    n = normal / np.linalg.norm(normal)
    stress = np.eye(3) - np.outer(n, n)
    best = 0.0
    for plane in product((-1, 1), repeat=3):
        for direction in product((-1, 0, 1), repeat=3):
            p, d = np.array(plane), np.array(direction)
            if d @ d == 2 and p @ d == 0:
                best = max(best, abs(p @ stress @ d) / np.sqrt(6))
    return best


schmid100, schmid111 = schmid_factor(N100), schmid_factor(N111)
assert abs(schmid100 - 1 / np.sqrt(6)) < 1e-12
assert abs(schmid111 - 2 / (3 * np.sqrt(6))) < 1e-12
flow_ratio = schmid100 / schmid111
assert abs(flow_ratio - 1.5) < 1e-12
shear_strength = 50.0        # rough value for a micrometre film, MPa
yield100 = shear_strength / (schmid100 * M100 * 1e3)
yield111 = shear_strength / (schmid111 * M111 * 1e3)
assert film_strain < min(yield100, yield111)

print(f"Input C11, C12, C44 (rough): {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"K3 = C11 + 2 C12: {K3:.1f} GPa")
print(f"C' = (C11 - C12)/2: {CP:.1f} GPa")
print(f"Anisotropy A = C44/C': {A:.3f} (dimensionless)")
print(f"M100: {M100:.1f} GPa")
print(f"M111: {M111:.1f} GPa")
print(f"Stress ratio R = M111/M100: {R:.3f} (dimensionless)")
print(f"Thickness strain / in-plane strain, (100): {strain100[2, 2]:.3f}")
print(f"Thickness strain / in-plane strain, (111): {strain111[2, 2]:.3f}")
print(f"(110) principal stress / strain: {principal110[0]:.1f}, "
      f"{principal110[1]:.1f} GPa")
print(f"Random crystals tested, A < 1 and A > 1: {seen_soft}, {seen_stiff}")
print(f"Isotropic test ratio: {isotropic_ratio:.6f} (dimensionless)")
print(f"Example in-plane strain: {film_strain:.4f} (dimensionless)")
print(f"Rough thermal mismatch: {mismatch_per_K * 1e6:.0f} ppm/K")
print(f"Equivalent cooling: {film_strain / mismatch_per_K:.1f} K")
print(f"Stress in (100) film: {s100:.1f} MPa")
print(f"Stress in (111) film: {s111:.1f} MPa")
print(f"Film thickness: {thickness_nm:.0f} nm")
print(f"Free height difference between textures: {surface_step:.3f} nm")
print(f"M100 range for +/-1 GPa inputs: {min(corner100):.1f} to "
      f"{max(corner100):.1f} GPa")
print(f"M111 range for +/-1 GPa inputs: {min(corner111):.1f} to "
      f"{max(corner111):.1f} GPa")
print(f"R range for +/-1 GPa inputs: {min(corner_ratios):.3f} to "
      f"{max(corner_ratios):.3f}")
print(f"Texture tilt: {tilt_deg:.1f} degrees")
print(f"Tilted M100, M111: {F100:.1f}, {F111:.1f} GPa")
print(f"Tilted ratio: {F111 / F100:.3f} (dimensionless)")
print(f"Azimuth mesh shift, 24 to 48 points: {mesh_shift:.1e} GPa")
print(f"Rough slopes of C11, C12, C44: {slopes[0]:.3f}, {slopes[1]:.3f}, "
      f"{slopes[2]:.3f} GPa/K")
print(f"Film warmer by: {warming:.0f} K")
print(f"Warm M100, M111: {H100:.1f}, {H111:.1f} GPa")
print(f"Warm ratio: {H111 / H100:.3f} (dimensionless)")
print(f"Rough nonlinear coefficient: {nonlinear_coefficient:.0f} per unit strain")
print(f"Rough nonlinear modulus change: {100 * nonlinear_change:.1f} percent")
print(f"Shared thickness strain / in-plane strain: {shared_ez:.3f}")
print(f"Ratio with shared thickness strain: {shared_ratio:.3f} (dimensionless)")
print(f"Schmid factors, (100) and (111): {schmid100:.3f}, {schmid111:.3f}")
print(f"Rough resolved shear strength: {shear_strength:.0f} MPa")
print(f"Yield strain, (100): {yield100:.2e} (dimensionless)")
print(f"Yield strain, (111): {yield111:.2e} (dimensionless)")
print(f"Stress ratio when both textures flow: {flow_ratio:.3f} (dimensionless)")
print("all assertions hold")
```

Printed output:

```
Input C11, C12, C44 (rough): 168, 121, 75 GPa
K3 = C11 + 2 C12: 410.0 GPa
C' = (C11 - C12)/2: 23.5 GPa
Anisotropy A = C44/C': 3.191 (dimensionless)
M100: 114.7 GPa
M111: 259.9 GPa
Stress ratio R = M111/M100: 2.266 (dimensionless)
Thickness strain / in-plane strain, (100): -1.440
Thickness strain / in-plane strain, (111): -0.732
(110) principal stress / strain: 184.0, 280.2 GPa
Random crystals tested, A < 1 and A > 1: 30, 30
Isotropic test ratio: 1.000000 (dimensionless)
Example in-plane strain: 0.0005 (dimensionless)
Rough thermal mismatch: 14 ppm/K
Equivalent cooling: 35.7 K
Stress in (100) film: 57.4 MPa
Stress in (111) film: 129.9 MPa
Film thickness: 1000 nm
Free height difference between textures: 0.354 nm
M100 range for +/-1 GPa inputs: 110.7 to 118.6 GPa
M111 range for +/-1 GPa inputs: 257.1 to 262.7 GPa
R range for +/-1 GPa inputs: 2.172 to 2.367
Texture tilt: 5.0 degrees
Tilted M100, M111: 116.2, 257.0 GPa
Tilted ratio: 2.212 (dimensionless)
Azimuth mesh shift, 24 to 48 points: 0.0e+00 GPa
Rough slopes of C11, C12, C44: -0.035, -0.015, -0.026 GPa/K
Film warmer by: 100 K
Warm M100, M111: 110.4, 252.9 GPa
Warm ratio: 2.291 (dimensionless)
Rough nonlinear coefficient: 10 per unit strain
Rough nonlinear modulus change: 0.5 percent
Shared thickness strain / in-plane strain: -1.026
Ratio with shared thickness strain: 1.422 (dimensionless)
Schmid factors, (100) and (111): 0.408, 0.272
Rough resolved shear strength: 50 MPa
Yield strain, (100): 1.07e-03 (dimensionless)
Yield strain, (111): 7.07e-04 (dimensionless)
Stress ratio when both textures flow: 1.500 (dimensionless)
all assertions hold
```
